# Thermal Stress and Wafer Bow of an Isotropic Elastic Multilayer: a program that tests the result

```python
"""Thermal stress and spherical bow of an isotropic elastic multilayer.

Result under test: in-plane strain eps0 + kappa*z and layer stress
M*(eps0 + kappa*z - e), where [[A,B],[B,D]] (eps0,kappa) = (N,Q).
A, B, D: integrals of M, M*z, M*z^2 over the stack thickness.
N, Q: integrals of M*e and M*e*z.  M = E/(1-nu): biaxial modulus.
e = alpha*dT: free strain.  z: height above the geometric mid-plane.
kappa > 0 means a dome; bow = centre height minus edge height.
SI units inside; the finite-element test is dimensionless.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

leggauss = np.polynomial.legendre.leggauss


def interfaces(h, origin_shift=0.0):
    return np.concatenate([[0.0], np.cumsum(h)]) - np.sum(h) / 2 + origin_shift


def solve_stack(h, M, e, origin_shift=0.0):
    z = interfaces(h, origin_shift)
    p1, p2, p3 = [np.diff(z**k) / k for k in (1, 2, 3)]
    matrix = np.array([[M @ p1, M @ p2], [M @ p2, M @ p3]])
    load = np.array([(M * e) @ p1, (M * e) @ p2])
    eps0, kappa = np.linalg.solve(matrix, load)
    return eps0, kappa, matrix, load


def layer_points(h, count):
    """Gauss heights, weights and layer numbers through the stack."""
    z = interfaces(h)
    x, w = leggauss(count)
    heights = ((z[:-1] + z[1:])[:, None] / 2 + h[:, None] * x / 2).ravel()
    weights = (h[:, None] * w / 2).ravel()
    return heights, weights, np.repeat(np.arange(len(h)), count)


def finite_element_disc(radius, h, E, nu, e):
    """Axisymmetric full elasticity, biquadratic elements, free rim."""
    z_int = interfaces(h)
    r_el = np.concatenate([np.linspace(0, radius - 4, 9)[:-1],
                           np.linspace(radius - 4, radius, 33)])
    z_el = np.sort(np.concatenate([z_int, (z_int[1:] + z_int[:-1]) / 2]))
    r_nodes = np.sort(np.concatenate([r_el, (r_el[1:] + r_el[:-1]) / 2]))
    nz = 2 * len(z_el) - 1
    ndof = 2 * len(r_nodes) * nz
    gp, gw = leggauss(3)
    shape = [np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]) for x in gp]
    slope = [np.array([x - 0.5, -2 * x, x + 0.5]) for x in gp]
    rows, cols, vals, saved = [], [], [], []
    force = np.zeros(ndof)
    for i in range(len(r_el) - 1):
        dr = r_el[i + 1] - r_el[i]
        for j in range(len(z_el) - 1):
            dz = z_el[j + 1] - z_el[j]
            layer = j // 2
            mu = E[layer] / (2 * (1 + nu[layer]))
            lam = 2 * mu * nu[layer] / (1 - 2 * nu[layer])
            C = np.diag([2 * mu, 2 * mu, 2 * mu, mu])
            C[:3, :3] += lam
            free = e[layer] * np.array([1.0, 1.0, 1.0, 0.0])
            nodes = np.array([(2 * i + a) * nz + 2 * j + b
                              for a in range(3) for b in range(3)])
            dof = np.column_stack([2 * nodes, 2 * nodes + 1]).ravel()
            K = np.zeros((18, 18))
            for a in range(3):
                r = r_el[i] + dr * (1 + gp[a]) / 2
                for b in range(3):
                    zz = z_el[j] + dz * (1 + gp[b]) / 2
                    f = np.outer(shape[a], shape[b]).ravel()
                    f_r = np.outer(slope[a], shape[b]).ravel() * 2 / dr
                    f_z = np.outer(shape[a], slope[b]).ravel() * 2 / dz
                    S = np.zeros((4, 18))
                    S[0, 0::2] = f_r
                    S[1, 0::2] = f / r
                    S[2, 1::2] = f_z
                    S[3, 0::2] = f_z
                    S[3, 1::2] = f_r
                    weight = gw[a] * gw[b] * dr * dz / 4 * r
                    K += weight * S.T @ C @ S
                    force[dof] += weight * S.T @ C @ free
                    saved.append((r, zz, layer, dof, S, C, free))
            rows.append(np.repeat(dof, 18))
            cols.append(np.tile(dof, 18))
            vals.append(K.ravel())
    stiffness = coo_matrix((np.concatenate(vals),
                            (np.concatenate(rows), np.concatenate(cols))),
                           shape=(ndof, ndof)).tocsc()
    fixed = np.append(2 * np.arange(nz), 1)
    free_dof = np.setdiff1d(np.arange(ndof), fixed)
    u = np.zeros(ndof)
    u[free_dof] = spsolve(stiffness[free_dof][:, free_dof], force[free_dof])
    kappa = -2 * u[2 * (2 * nz) + 1] / r_nodes[2]**2
    table = []
    for r, zz, layer, dof, S, C, free in saved:
        stress = C @ (S @ u[dof] - free)
        table.append((r, zz, layer, stress[0], stress[1]))
    return kappa, np.array(table)


def plate_energy_bow(h, E, nu, e, radius, terms):
    """Minimize the large-deflection plate energy; shape is not forced spherical."""
    H = h.sum()
    strain_unit = (H / radius)**2
    zg, wz, layer = layer_points(h, 2)
    x, w = leggauss(12)
    rho1, w1 = (x + 1) / 2, w / 2
    rho = np.repeat(rho1, len(zg))
    zeta = np.tile(zg / H, len(rho1))[:, None]
    lay = np.tile(layer, len(rho1))
    weight = np.repeat(w1 * rho1, len(zg)) * np.tile(wz / H, len(rho1))
    plane = E[lay] / (1 - nu[lay]**2) / E.max()
    ws = np.sqrt(weight * plane * (1 + nu[lay]) / 2)
    wd = np.sqrt(weight * plane * (1 - nu[lay]) / 2)
    mismatch = e[lay] / strain_unit
    k = np.arange(1, 2 * terms + 1)
    m = np.arange(1, terms + 1)
    col = rho[:, None]
    u_over_r = col**(2 * k - 2)
    u_prime = (2 * k - 1) * u_over_r
    w_prime = 2 * m * col**(2 * m - 1)
    w_prime_over_r = 2 * m * col**(2 * m - 2)
    w_second = (2 * m - 1) * w_prime_over_r
    a, b = np.zeros(len(k)), np.zeros(len(m))
    for _ in range(60):
        tilt = w_prime @ b
        er = u_prime @ a + tilt**2 / 2 - (zeta * w_second) @ b
        et = u_over_r @ a - (zeta * w_prime_over_r) @ b
        jr = np.hstack([u_prime, tilt[:, None] * w_prime - zeta * w_second])
        jt = np.hstack([u_over_r, -zeta * w_prime_over_r])
        residual = np.concatenate([ws * (er + et - 2 * mismatch), wd * (er - et)])
        jac = np.vstack([ws[:, None] * (jr + jt), wd[:, None] * (jr - jt)])
        step = np.linalg.lstsq(jac, -residual, rcond=None)[0]
        a += step[:len(k)]
        b += step[len(k):]
    assert np.max(np.abs(step)) < 1e-7
    return -H * b.sum()


def cubic_biaxial_modulus(c11, c12, c44, axes):
    """Both in-plane stresses per unit equal biaxial strain, free surface."""
    d = np.eye(3)
    C = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
         + (c11 - c12 - 2 * c44) * np.einsum('im,jm,km,lm->ijkl', d, d, d, d))
    R = np.array(axes, float)
    R /= np.linalg.norm(R, axis=1)[:, None]
    C = np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, C)
    g = -np.linalg.solve(C[:, 2, :, 2], C[:, 2, 0, 0] + C[:, 2, 1, 1])
    return [C[i, i, 0, 0] + C[i, i, 1, 1] + C[i, i, :, 2] @ g for i in (0, 1)]


# ---- Symbolic bilayer: integrate stress and moment, then compare closed form
hs, Ms, q, eta = sp.symbols('hs Ms q eta', positive=True)
de, s0, kap, zs = sp.symbols('de s0 kap zs', real=True)
sub = Ms * (s0 + kap * zs)
film = q * Ms * (s0 + kap * zs - de)
balance = [sp.integrate(sp.expand(sub * zs**n), (zs, -hs, 0))
           + sp.integrate(sp.expand(film * zs**n), (zs, 0, eta * hs)) for n in (0, 1)]
kap_exact = sp.solve(balance, [s0, kap], dict=True)[0][kap]
kap_closed = (6 * q * eta * (1 + eta) * de
              / (hs * (1 + 4*q*eta + 6*q*eta**2 + 4*q*eta**3 + q**2*eta**4)))
assert sp.simplify(kap_exact - kap_closed) == 0
ratio = sp.cancel(kap_exact * hs / (6 * q * eta * de))
assert sp.simplify(ratio.subs(eta, 0) - 1) == 0
assert sp.simplify(sp.diff(ratio, eta).subs(eta, 0) - (1 - 4 * q)) == 0
equal_ratio = float(1 / ratio.subs({eta: 1, q: 1}))

# ---- Thick trilayer against full elasticity with a free rim
th = np.array([0.5, 0.2, 0.3])
tE = np.array([1.0, 0.3, 2.0])
tnu = np.array([0.20, 0.35, 0.30])
te = np.array([0.0, 1.0, 0.5]) * 1e-3
tM = tE / (1 - tnu)
t_eps, t_kap, _, _ = solve_stack(th, tM, te)
fe_error = {}
for disc_radius in (10.0, 40.0):
    fe_kap, table = finite_element_disc(disc_radius, th, tE, tnu, te)
    lay = table[:, 2].astype(int)
    expected = tM[lay] * (t_eps + t_kap * table[:, 1] - te[lay])
    deviation = np.max(np.abs(table[:, 3:] - expected[:, None]), axis=1)
    deviation /= np.max(np.abs(expected))
    inner = table[:, 0] < disc_radius - 3
    fe_error[disc_radius] = (abs(fe_kap / t_kap - 1), deviation[inner].max(),
                             deviation[~inner].max())
assert fe_error[40.0][0] < 0.01
assert fe_error[40.0][1] < 0.02
assert fe_error[40.0][0] < 0.5 * fe_error[10.0][0]
assert fe_error[40.0][2] > 0.1

# ---- Worked example: silicon / silicon dioxide / copper, rough typical data
names = ['Si', 'SiO2', 'Cu']
h = np.array([725.0, 1.0, 5.0]) * 1e-6
E = np.array([130.0, 70.0, 125.0]) * 1e9
nu = np.array([0.28, 0.17, 0.34])
alpha = np.array([2.6, 0.5, 17.0]) * 1e-6
T_free, T_use, radius = 75.0, 25.0, 0.100
dT = T_use - T_free
M, e = E / (1 - nu), alpha * dT
eps0, kappa, matrix, load = solve_stack(h, M, e)
bow = kappa * radius**2 / 2
z = interfaces(h)
low = M * (eps0 + kappa * z[:-1] - e)
high = M * (eps0 + kappa * z[1:] - e)

# Balances, determinant and choice of origin
zg, wg, lg = layer_points(h, 3)
sigma = M[lg] * (eps0 + kappa * zg - e[lg])
assert abs(wg @ sigma) < 1e-8 * (wg @ np.abs(sigma))
assert abs(wg @ (zg * sigma)) < 1e-8 * (wg @ np.abs(zg * sigma))
pair = np.outer(wg * M[lg], wg * M[lg]) * (zg[:, None] - zg)**2
det = matrix[0, 0] * matrix[1, 1] - matrix[0, 1]**2
assert abs(pair.sum() / 2 / det - 1) < 1e-9
eps_b, kap_b, _, _ = solve_stack(h, M, e, h.sum() / 2)
assert abs(kap_b / kappa - 1) < 1e-8
assert abs(eps_b + kap_b * h.sum() / 2 - eps0) < 1e-8 * abs(eps0)

# Plate energy: small load must give the same bow; full load sizes nonlinearity
e_rel = e - e[0]
small = plate_energy_bow(h, E, nu, 1e-3 * e_rel, radius, 3)
assert abs(small / (1e-3 * bow) - 1) < 1e-6
bow_large = plate_energy_bow(h, E, nu, e_rel, radius, 3)
bow_large_2 = plate_energy_bow(h, E, nu, e_rel, radius, 2)
assert abs(bow_large - bow_large_2) < 1e-3 * abs(bow)

# Thin-film estimate from the separate mismatch stresses
mismatch_stress = M[1:] * (e[0] - e[1:])
kap_stoney = -6 * (mismatch_stress @ h[1:]) / (M[0] * h[0]**2)
assert abs(kap_stoney / kappa - 1) < 0.05

# Gravity sag of the silicon plate resting on its rim
density = 2330.0
pressure = density * constants.g * h[0]
rigidity = E[0] * h[0]**3 / (12 * (1 - nu[0]**2))
x, w = leggauss(8)
rho, w = (x + 1) / 2, w / 2
powers = np.array([2, 4])
c1 = powers * rho[:, None]**(powers - 2)
c2 = (powers - 1) * c1
wr = (w * rho)[:, None]
bend = ((c1 + c2).T @ (wr * (c1 + c2))
        - (1 - nu[0]) * (c2.T @ (wr * c1) + c1.T @ (wr * c2)))
work = ((rho[:, None]**powers - 1) * wr).sum(axis=0)
sag = -np.linalg.solve(bend, work).sum() * pressure * radius**4 / rigidity
sag_formula = (pressure * radius**4 * (5 + nu[0])
               / (64 * rigidity * (1 + nu[0])))
assert abs(sag / sag_formula - 1) < 1e-9

# Crystal anisotropy: silicon surface and copper texture
axes_001 = [[1, 0, 0], [0, 1, 0], [0, 0, 1]]
axes_turned = [[2, 1, 0], [-1, 2, 0], [0, 0, 1]]
axes_111 = [[1, -1, 0], [1, 1, -2], [1, 1, 1]]
si_cubic = (166e9, 64e9, 80e9)
cu_cubic = (168e9, 121e9, 75e9)
si_001 = cubic_biaxial_modulus(*si_cubic, axes_001)
si_turned = cubic_biaxial_modulus(*si_cubic, axes_turned)
assert np.allclose(si_001 + si_turned, si_001[0], rtol=1e-10)
assert abs(si_001[0] / M[0] - 1) < 0.005
texture = {}
for label, axes in (('(001)', axes_001), ('(111)', axes_111)):
    m_cu = cubic_biaxial_modulus(*cu_cubic, axes)
    assert abs(m_cu[0] / m_cu[1] - 1) < 1e-10
    M_tex = np.array([M[0], M[1], m_cu[0]])
    eps_t, kap_t, _, _ = solve_stack(h, M_tex, e)
    mean_z = (z[-1] + z[-2]) / 2
    texture[label] = (m_cu[0], kap_t * radius**2 / 2,
                      m_cu[0] * (eps_t + kap_t * mean_z - e[2]))
assert texture['(001)'][0] < M[2] < texture['(111)'][0]

# Growth stress of the oxide enters as an additional free strain
growth = -100e6
e_growth = e + np.array([0.0, -growth / M[1], 0.0])
bow_growth = solve_stack(h, M, e_growth)[1] * radius**2 / 2
flow_stress = 200e6
cu_mean = (low[2] + high[2]) / 2

print('INPUT (rough typical material data)')
for i, name in enumerate(names):
    print(f'{name}: h={h[i]*1e6:.0f} um, E={E[i]/1e9:.0f} GPa, nu={nu[i]:.2f}')
    print(f'  alpha={alpha[i]*1e6:.1f} ppm/K, M={M[i]/1e9:.2f} GPa, e={e[i]*1e6:.1f} ppm')
print(f'Stress-free / use temperature: {T_free:.0f} / {T_use:.0f} C')
print(f'Wafer radius: {radius*1e3:.0f} mm; stack H: {h.sum()*1e6:.0f} um')
print('Interface heights (um):', ' '.join(f'{v*1e6:.1f}' for v in z))
print('SYSTEM AND SOLUTION')
print(f'A = {matrix[0,0]:.6e} N/m')
print(f'B = {matrix[0,1]:.6e} N')
print(f'D = {matrix[1,1]:.6e} N m')
print(f'N = {load[0]:.6e} N/m')
print(f'Q = {load[1]:.6e} N')
print(f'AD-B^2 = {det:.6e} N^2')
print(f'Mid-plane strain eps0 = {eps0*1e6:.3f} ppm')
print(f'Curvature kappa = {kappa:.6f} 1/m')
print(f'Radius of curvature = {1/abs(kappa):.2f} m')
print(f'Bow, centre minus edge = {bow*1e6:.2f} um')
for i, name in enumerate(names):
    print(f'{name} stress bottom, top = {low[i]/1e6:.3f}, {high[i]/1e6:.3f} MPa')
z_zero = (e[0] - eps0) / kappa
print(f'Zero stress in Si: {(z_zero-z[0])*1e6:.1f} um above its bottom')
print(f'Mismatch stress SiO2, Cu = {mismatch_stress[0]/1e6:.2f}, {mismatch_stress[1]/1e6:.2f} MPa')
print(f'Stoney bow = {kap_stoney*radius**2/2*1e6:.2f} um')
print(f'Stoney excess over full result = {(kap_stoney/kappa-1)*100:.2f} %')
print(f'Equal-layer bilayer: Stoney/full = {equal_ratio:.2f}')
print('FULL-ELASTICITY TEST, thick trilayer')
print(f'Predicted kappa*H = {t_kap*th.sum():.6e}')
for rr in (10.0, 40.0):
    print(f'R/H={rr:.0f}: curvature difference = {fe_error[rr][0]*100:.4f} %')
print(f'R/H=40: stress error beyond 3H from rim = {fe_error[40.0][1]*100:.4f} %')
print(f'R/H=40: largest stress error within 3H of rim = {fe_error[40.0][2]*100:.0f} %')
print('NEGLECTED EFFECTS')
print(f'Large-deflection bow = {bow_large*1e6:.2f} um ({(bow_large/bow-1)*100:.2f} %)')
print(f'Gravity sag on rim support = {sag*1e6:.1f} um')
print(f'Si (001) biaxial modulus from cubic constants = {si_001[0]/1e9:.2f} GPa')
for label, (m_cu, bow_t, stress_t) in texture.items():
    print(f'Cu {label}: M={m_cu/1e9:.1f} GPa, bow={bow_t*1e6:.1f} um, stress={stress_t/1e6:.1f} MPa')
print(f'Bow with {growth/1e6:.0f} MPa oxide growth stress = {bow_growth*1e6:.1f} um')
print(f'Cu mean stress / rough flow stress = {cu_mean/1e6:.1f} / {flow_stress/1e6:.0f} MPa')
print('every check passed')
```

It prints:

```
INPUT (rough typical material data)
Si: h=725 um, E=130 GPa, nu=0.28
  alpha=2.6 ppm/K, M=180.56 GPa, e=-130.0 ppm
SiO2: h=1 um, E=70 GPa, nu=0.17
  alpha=0.5 ppm/K, M=84.34 GPa, e=-25.0 ppm
Cu: h=5 um, E=125 GPa, nu=0.34
  alpha=17.0 ppm/K, M=189.39 GPa, e=-850.0 ppm
Stress-free / use temperature: 75 / 25 C
Wafer radius: 100 mm; stack H: 731 um
Interface heights (um): -365.5 359.5 360.5 365.5
SYSTEM AND SOLUTION
A = 1.319341e+08 N/m
B = -1.859689e+01 N
D = 5.870706e+00 N m
N = -1.782439e+04 N/m
Q = -2.418945e-01 N
AD-B^2 = 7.745459e+08 N^2
Mid-plane strain eps0 = -135.107 ppm
Curvature kappa = -0.041632 1/m
Radius of curvature = 24.02 m
Bow, centre minus edge = -208.16 um
Si stress bottom, top = 1.825, -3.624 MPa
SiO2 stress bottom, top = -10.548, -10.552 MPa
Cu stress bottom, top = 132.554, 132.515 MPa
Zero stress in Si: 242.8 um above its bottom
Mismatch stress SiO2, Cu = -8.86, 136.36 MPa
Stoney bow = -212.73 um
Stoney excess over full result = 2.20 %
Equal-layer bilayer: Stoney/full = 8.00
FULL-ELASTICITY TEST, thick trilayer
Predicted kappa*H = 7.247196e-04
R/H=10: curvature difference = 0.0141 %
R/H=40: curvature difference = 0.0035 %
R/H=40: stress error beyond 3H from rim = 0.0161 %
R/H=40: largest stress error within 3H of rim = 114 %
NEGLECTED EFFECTS
Large-deflection bow = -203.79 um (-2.10 %)
Gravity sag on rim support = 23.8 um
Si (001) biaxial modulus from cubic constants = 180.65 GPa
Cu (001): M=114.7 GPa, bow=-126.4 um, stress=81.2 MPa
Cu (111): M=259.9 GPa, bow=-283.6 um, stress=179.9 MPa
Bow with -100 MPa oxide growth stress = -177.5 um
Cu mean stress / rough flow stress = 132.5 / 200 MPa
every check passed
```
